# Electron Temperature of a Copper Island Heated by One Picowatt: a program that tests the result

```python
"""
Result under test: electrons in a metal island that absorbs power P and cools
only to cold phonons reach Te = (P / (Sigma * volume))**(1/5).
Sigma: electron-phonon coupling (W m^-3 K^-5); Te, Tp, Tb: electron, phonon
and bath temperatures (K). The fifth-power law is tested from the golden rule,
and the effects that the simple balance neglects are sized.
All quantities are in SI units unless a name or label says otherwise.
"""
import numpy as np
from scipy.constants import k as kB, hbar, e as qe, m_e, pi
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, zeta


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def bose(x):
    return 1.0 / np.expm1(x)


# Inputs; material values are rough typical ones
power = 1e-12
coupling = 2e9
length, width, thickness = 10e-6, 2e-6, 50e-9
volume = length * width * thickness
area_film = length * width
area_cube = volume ** (2 / 3)
T_bath = 0.020
electron_density = 8.5e28
mass_density = 8960.0
v_sound = 4700.0
mean_free_path = 50e-9
v_sub_long, v_sub_trans = 9000.0, 5400.0
transmission = 0.5
gap = 0.18e-3 * qe
R_lead = 10.0
assert close(volume, 1e-18, 1e-12)

# Test: electron sum for one phonon mode, on a momentum grid.
# Reduced units hbar = m = kF = 1; narrow Gaussian replaces the delta function.
q, omega, t_el, t_ph, smear = 0.1, 0.02, 0.02, 0.01, 0.001
kk = np.linspace(0.5, 1.5, 601)[:, None]
mu = np.linspace(0.0, 0.5, 2001)[None, :]
E_low = kk**2 / 2
transfer = kk * q * mu + q**2 / 2
f_low = expit((0.5 - E_low) / t_el)
f_high = expit((0.5 - E_low - transfer) / t_el)
n_ph = bose(omega / t_ph)
net = f_high * (1 - f_low) * (n_ph + 1) - f_low * (1 - f_high) * n_ph
delta = np.exp(-((transfer - omega) / smear)**2 / 2)
delta /= smear * np.sqrt(2 * pi)
cell = (kk[1, 0] - kk[0, 0]) * (mu[0, 1] - mu[0, 0])
sum_grid = np.sum(kk**2 * net * delta) * cell / (2 * pi**2)
sum_formula = omega * (bose(omega / t_el) - n_ph) / (2 * pi**2 * q)
assert close(sum_grid, sum_formula, 2e-3)  # finite smearing of the delta

# Test: fifth-power law from explicit occupations; energies in units of k*Te
nodes, weights = np.polynomial.legendre.leggauss(100)
x_nodes, x_weights = 30 * (nodes + 1), 30 * weights
eps = np.arange(-110.0, 50.0, 0.1)
for ratio in (0.3, 0.6, 0.9):
    total = 0.0
    for x, w in zip(x_nodes, x_weights):
        n_p = bose(x / ratio)
        emit = expit(-eps - x) * expit(eps) * (n_p + 1)
        absorb = expit(-eps) * expit(eps + x) * n_p
        total += w * x**3 * np.sum(emit - absorb) * 0.1
    assert close(total, 24 * zeta(5) * (1 - ratio**5), 1e-6)

# Free-electron estimate of the coupling, longitudinal phonons only
k_fermi = (3 * pi**2 * electron_density)**(1 / 3)
v_fermi = hbar * k_fermi / m_e
E_fermi = m_e * v_fermi**2 / 2
dos = 3 * electron_density / (2 * E_fermi)
D_pot = 2 * E_fermi / 3
coupling_free = (6 * zeta(5) * D_pot**2 * dos * kB**5
                 / (pi * mass_density * v_fermi * hbar**4 * v_sound**4))


def emitted_density(T):
    """Power per volume into empty phonon modes, built from the golden rule."""
    q_thermal = kB * T / (hbar * v_sound)

    def integrand(x):
        qq = x * q_thermal
        matrix = D_pot**2 * hbar * qq / (2 * mass_density * v_sound)
        electrons = dos * hbar * v_sound * qq / (2 * hbar * v_fermi * qq)
        rate = 2 * pi / hbar * matrix * electrons * bose(x)
        return qq**2 / (2 * pi**2) * hbar * v_sound * qq * rate * q_thermal
    return quad(integrand, 1e-9, 80, epsabs=0, limit=200)[0]


for T in (0.1, 0.3):
    assert close(emitted_density(T), coupling_free * T**5, 1e-6)

# Main result, tested by root finding on the phonon integral
Te = (power / (coupling * volume))**0.2


def cooling_integral(T):
    """Cooling power from the phonon spectrum, scaled to the given coupling."""
    return coupling * volume * emitted_density(T) / emitted_density(1.0)


Te_root = brentq(lambda T: cooling_integral(T) - power, 0.05, 1.0, xtol=1e-12)
assert close(Te_root, Te, 1e-6)
assert round(Te, 2) == 0.22
Tp_one_percent = Te * (1.01**5 - 1)**0.2
Te_check = brentq(lambda T: cooling_integral(T)
                  - cooling_integral(Tp_one_percent) - power, 0.05, 1.0)
assert close(Te_check, 1.01 * Te, 1e-6)

# Heat capacity and relaxation
gamma = pi**2 / 3 * kB**2 * dos
cap_integral = quad(lambda x: x**2 * expit(x) * expit(-x), -60, 60)[0]
assert close(dos * kB**2 * cap_integral, gamma, 1e-7)
tau = gamma / (5 * coupling * Te**3)


def heating(t_us, T):
    return 1e-6 * (power - coupling * volume * T**5) / (gamma * volume * T)


warm = solve_ivp(heating, (0, 20), [T_bath], rtol=1e-9, atol=1e-12)
assert close(warm.y[0, -1], Te, 1e-6)
start = 1.0001 * Te
decay = solve_ivp(heating, (0, tau * 1e6), [start], rtol=1e-11, atol=1e-14)
assert close((decay.y[0, -1] - Te) / (start - Te), np.exp(-1), 2e-3)

# Phonon heat flow through the contact with the substrate
inverse_v2 = 1 / v_sub_long**2 + 2 / v_sub_trans**2
sigma_black = pi**2 * kB**4 / (120 * hbar**3) * inverse_v2
flux_at_1K = 0.0
for v in (v_sub_long, v_sub_trans, v_sub_trans):
    q_th = kB / (hbar * v)
    radial = quad(lambda x: x**3 * bose(x), 1e-9, 80)[0]
    angular = quad(lambda c: c, 0, 1)[0]
    flux_at_1K += hbar * v**2 * q_th**4 * radial * angular / (4 * pi**2)
assert close(flux_at_1K, sigma_black, 1e-6)
sigma_contact = transmission * sigma_black


def lead_heat(T_hot, T_cold, energy_gap, resistance):
    """Elastic quasiparticle heat flow through a lead."""
    y = energy_gap / (kB * T_hot)
    value = quad(lambda x: x * (expit(-x) - expit(-x * T_hot / T_cold)),
                 y, y + 60, epsabs=1e-14, limit=200)[0]
    return 2 * (kB * T_hot)**2 * value / (qe**2 * resistance)


lorenz = pi**2 * kB**2 / (3 * qe**2)
normal_heat = lorenz * (Te**2 - T_bath**2) / (2 * R_lead)
assert close(lead_heat(Te, T_bath, 0.0, R_lead), normal_heat, 1e-6)
super_heat = lead_heat(Te, T_bath, gap, R_lead)
low_T_form = (2 * kB * Te * (gap + kB * Te) * np.exp(-gap / (kB * Te))
              / (qe**2 * R_lead))
assert close(super_heat, low_T_form, 1e-3)
R_normal_one_percent = lorenz * (Te**2 - T_bath**2) / (2 * 0.01 * power)


def photon_heat(T):
    return pi * kB**2 * (T**2 - T_bath**2) / (12 * hbar)


channel = quad(lambda x: x * bose(x), 1e-12, 80)[0]
photon_direct = kB**2 * (Te**2 - T_bath**2) * channel / (2 * pi * hbar)
assert close(photon_direct, photon_heat(Te), 1e-6)


def full_balance(area=None, leads=False, photons=False):
    """Return Te and Tp with the chosen corrections; area None: cold phonons."""
    def temperatures(heat):
        Tp = 0.0
        if area is not None:
            Tp = (T_bath**4 + heat / (area * sigma_contact))**0.25
        hot = (max(Tp, T_bath)**5 + heat / (coupling * volume))**0.2
        return hot, Tp

    def mismatch(heat_fraction):
        hot = temperatures(heat_fraction * power)[0]
        other = lead_heat(hot, T_bath, gap, R_lead) if leads else 0.0
        other += photon_heat(hot) if photons else 0.0
        return heat_fraction + other / power - 1
    if not leads and not photons:
        return temperatures(power)
    return temperatures(brentq(mismatch, 0, 1, xtol=1e-13) * power)


Te_film, Tp_film = full_balance(area_film)
Te_cube, Tp_cube = full_balance(area_cube)
Te_leads = full_balance(leads=True)[0]
Te_photons = full_balance(photons=True)[0]
Te_all, Tp_all = full_balance(area_film, True, True)
assert 0.215 < Te_film < 0.225 and 0.215 < Te_all < 0.225
assert Tp_cube > Te and Te_cube > 0.30
assert normal_heat > 10 * power and super_heat < 0.1 * power

# Phonon scale, proximity length, and sensitivity to the power law
peak = minimize_scalar(lambda x: -x**4 * bose(x), bounds=(1, 10),
                       method="bounded").x
q_peak = peak * kB * Te / (hbar * v_sound)
wavelength = 2 * pi / q_peak
diffusion = v_fermi * mean_free_path / 3
proximity = np.sqrt(hbar * diffusion / (2 * pi * kB * Te))
T_match = 0.3
Te_power = {n: (power / (volume * coupling * T_match**(5 - n)))**(1 / n)
            for n in (4, 6)}
assert wavelength > thickness and proximity < 0.1 * length

print(f"Absorbed power: {power*1e12:.1f} pW")
print(f"Island volume: {volume*1e18:.2f} um^3")
print(f"Film length, width: {length*1e6:.0f}, {width*1e6:.0f} um")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Given coupling Sigma: {coupling:.1e} W m^-3 K^-5")
print(f"Sigma times volume: {coupling*volume:.2e} W K^-5")
print(f"Te to fifth power: {Te**5:.2e} K^5")
print(f"IDEAL ELECTRON TEMPERATURE: {Te:.4f} K = {Te*1e3:.1f} mK")
print(f"Te from root of phonon integral: {Te_root:.4f} K")
print(f"Thermal energy k*Te: {kB*Te/qe*1e6:.2f} ueV")
print(f"Te if power doubles: {Te*2**0.2:.4f} K")
print(f"Te if Sigma doubles: {Te/2**0.2:.4f} K")
print(f"Phonon temperature raising Te by 1%: {Tp_one_percent:.3f} K")
print(f"24*zeta(5): {24*zeta(5):.4f}")
print(f"Electron sum, grid / formula: {sum_grid/sum_formula:.5f}")
print(f"Rough electron density: {electron_density:.1e} m^-3")
print(f"Rough mass density: {mass_density:.0f} kg m^-3")
print(f"Rough longitudinal sound speed: {v_sound:.0f} m/s")
print(f"Free-electron Fermi energy: {E_fermi/qe:.2f} eV")
print(f"Fermi velocity: {v_fermi:.2e} m/s")
print(f"Deformation energy D: {D_pot/qe:.2f} eV")
print(f"Density of states: {dos*qe:.2e} eV^-1 m^-3")
print(f"Free-electron Sigma: {coupling_free:.2e} W m^-3 K^-5")
print(f"Given / free-electron Sigma: {coupling/coupling_free:.1f}")
print(f"Free-electron heat capacity coefficient gamma: {gamma:.1f} J m^-3 K^-2")
print(f"Relaxation time near Te, free-electron gamma: {tau*1e6:.2f} us")
print(f"Bath temperature: {T_bath*1e3:.0f} mK")
print(f"Rough substrate sound speeds: {v_sub_long:.0f}, {v_sub_trans:.0f} m/s")
print(f"Rough boundary transmission: {transmission:.2f}")
print(f"Boundary coefficient: {sigma_contact:.0f} W m^-2 K^-4")
print(f"Film, phonon heating: Tp {Tp_film:.3f} K, Te {Te_film:.4f} K")
print(f"Cube on one face: Tp {Tp_cube:.3f} K, Te {Te_cube:.3f} K")
print(f"Lead normal-state resistance: {R_lead:.0f} ohm")
print(f"Rough lead gap: {gap/qe*1e3:.2f} meV; gap/kTe {gap/(kB*Te):.2f}")
print(f"Heat through normal lead at ideal Te: {normal_heat*1e12:.1f} pW")
print(f"Heat through superconducting lead at ideal Te: {super_heat*1e12:.4f} pW")
print(f"Elastic normal lead leaking 1% of P: {R_normal_one_percent/1e3:.1f} kohm")
print(f"Te with superconducting lead loss only: {Te_leads:.4f} K")
print(f"Largest one-channel photon loss: {photon_heat(Te)*1e12:.4f} pW")
print(f"Te with photon loss only: {Te_photons:.4f} K")
print(f"Film, all three corrections: Tp {Tp_all:.3f} K, Te {Te_all:.4f} K")
print(f"Peak of x^4/(exp(x)-1): x = {peak:.3f}")
print(f"Longitudinal phonon wavelength at peak: {wavelength*1e9:.0f} nm")
print(f"Rough electron mean free path: {mean_free_path*1e9:.0f} nm")
print(f"Longitudinal phonon q times mean free path: {q_peak*mean_free_path:.2f}")
print(f"Proximity length: {proximity*1e6:.2f} um")
print(f"Matching temperature of other power laws: {T_match:.1f} K")
print(f"Te with exponent 4: {Te_power[4]:.4f} K")
print(f"Te with exponent 6: {Te_power[6]:.4f} K")
print("finished without a failed check")
```

Printed output:

```
Absorbed power: 1.0 pW
Island volume: 1.00 um^3
Film length, width: 10, 2 um
Film thickness: 50 nm
Given coupling Sigma: 2.0e+09 W m^-3 K^-5
Sigma times volume: 2.00e-09 W K^-5
Te to fifth power: 5.00e-04 K^5
IDEAL ELECTRON TEMPERATURE: 0.2187 K = 218.7 mK
Te from root of phonon integral: 0.2187 K
Thermal energy k*Te: 18.84 ueV
Te if power doubles: 0.2512 K
Te if Sigma doubles: 0.1904 K
Phonon temperature raising Te by 1%: 0.121 K
24*zeta(5): 24.8863
Electron sum, grid / formula: 1.00044
Rough electron density: 8.5e+28 m^-3
Rough mass density: 8960 kg m^-3
Rough longitudinal sound speed: 4700 m/s
Free-electron Fermi energy: 7.05 eV
Fermi velocity: 1.57e+06 m/s
Deformation energy D: 4.70 eV
Density of states: 1.81e+28 eV^-1 m^-3
Free-electron Sigma: 7.47e+07 W m^-3 K^-5
Given / free-electron Sigma: 26.8
Free-electron heat capacity coefficient gamma: 70.8 J m^-3 K^-2
Relaxation time near Te, free-electron gamma: 0.68 us
Bath temperature: 20 mK
Rough substrate sound speeds: 9000, 5400 m/s
Rough boundary transmission: 0.50
Boundary coefficient: 103 W m^-2 K^-4
Film, phonon heating: Tp 0.148 K, Te 0.2246 K
Cube on one face: Tp 0.314 K, Te 0.324 K
Lead normal-state resistance: 10 ohm
Rough lead gap: 0.18 meV; gap/kTe 9.55
Heat through normal lead at ideal Te: 57.9 pW
Heat through superconducting lead at ideal Te: 0.0532 pW
Elastic normal lead leaking 1% of P: 57.9 kohm
Te with superconducting lead loss only: 0.2165 K
Largest one-channel photon loss: 0.0224 pW
Te with photon loss only: 0.2177 K
Film, all three corrections: Tp 0.145 K, Te 0.2207 K
Peak of x^4/(exp(x)-1): x = 3.921
Longitudinal phonon wavelength at peak: 263 nm
Rough electron mean free path: 50 nm
Longitudinal phonon q times mean free path: 1.19
Proximity length: 0.38 um
Matching temperature of other power laws: 0.3 K
Te with exponent 4: 0.2021 K
Te with exponent 6: 0.2305 K
finished without a failed check
```
